# Does an isochronous spin pair always give sharp spinning sidebands?

**Question**

Two coupled spin-1/2 nuclei of the same isotope have the same isotropic chemical shift in a powdered solid. Magic-angle spinning averages the shielding anisotropy and the dipolar coupling to zero over each rotor period. In a liquid, the J coupling of such a pair would be invisible. I therefore expect sharp spinning sidebands at any spinning rate, with no trace of J. Does it matter that the two shielding tensors may be oriented differently?

**Answer**

In general it matters, provided that the spins are coupled. A zero average of each interaction does not guarantee a zero net effect when the Hamiltonians at different times fail to commute.

**The Hamiltonian**

I assume an isolated pair, high field, ideal pulses, an isotropic J, exact magic-angle spinning and no relaxation. The algebra is in atomic units, so \(\hbar=1\) and energies are angular frequencies. The common isotropic shift is removed by the rotating frame.

Let \(w_k(t)=\mathbf n(t)\cdot S_k\mathbf n(t)\) be the anisotropic shift of spin \(k\), where \(S_k\) is symmetric and traceless and \(\mathbf n\) is the field direction seen from the crystallite. In rotor axes

\[
\mathbf n=(\sin\theta_m\cos\omega_rt,\ \sin\theta_m\sin\omega_rt,\ \cos\theta_m),\qquad \cos^2\theta_m=\tfrac13 .
\]

Each squared component averages to 1/3 and each cross product to zero. Hence \(\langle w_k\rangle=\mathrm{Tr}\,S_k/3=0\).

The dipolar coupling is \(b[\mathbf I_1\cdot\mathbf I_2-3(\mathbf I_1\cdot\mathbf e)(\mathbf I_2\cdot\mathbf e)]\), with \(b=\alpha^2\gamma^2/r^3\), \(\alpha\) the fine-structure constant and \(\mathbf e\) the unit vector along the pair. High field keeps the part that conserves \(F_z=I_{1z}+I_{2z}\). If \(\theta\) is the angle between \(\mathbf e\) and the field, that part is

\[
b\left[(1-3\cos^2\theta)I_{1z}I_{2z}+(1-\tfrac32\sin^2\theta)(I_{1x}I_{2x}+I_{1y}I_{2y})\right]
=d\,(3I_{1z}I_{2z}-\mathbf I_1\cdot\mathbf I_2),
\]

with \(d(t)=-bP_2(\cos\theta(t))\). This is also a traceless second-rank quantity, so \(\langle d\rangle=0\). With \(\delta=w_1-w_2\),

\[
H=\tfrac12(w_1+w_2)F_z+\tfrac12\delta(I_{1z}-I_{2z})
+d(3I_{1z}I_{2z}-\mathbf I_1\cdot\mathbf I_2)+J\,\mathbf I_1\cdot\mathbf I_2 .
\]

In \(\alpha\alpha\) and \(\beta\beta\), both \(I_{1z}I_{2z}\) and \(\mathbf I_1\cdot\mathbf I_2\) have expectation value 1/4. Their energies are \(\pm(w_1+w_2)/2+d/2+J/4\).

In the \(\alpha\beta,\beta\alpha\) block, \(\mathbf I_1\cdot\mathbf I_2\) has diagonal elements \(-1/4\) and off-diagonal elements \(1/2\). The dipolar operator has diagonal elements \(-3/4+1/4=-1/2\) and off-diagonal elements \(-1/2\). Thus

\[
H_0=-\frac d2-\frac J4+\frac\delta2\sigma_z+\frac{J-d}{2}\sigma_x .
\]

**When does it commute with itself?**

The outer states are never mixed, so their part of \(H\) always commutes with itself. For the block, \([\sigma_z,\sigma_x]=2i\sigma_y\) gives

\[
[H_0(t),H_0(t')]=\frac i2\left[\delta(t)(J-d(t'))-\delta(t')(J-d(t))\right]\sigma_y .
\]

Suppose this vanishes for all pairs of times. Averaging the bracket over \(t'\) leaves \(J\delta(t)=0\), because \(\delta\) and \(d\) average to zero.

- If \(J\ne0\), then \(\delta(t)=0\) at all times.
- If \(J=0\), the remaining condition \(\delta(t)d(t')=\delta(t')d(t)\) requires \(\delta=0\), \(d=0\), or \(\delta\) proportional to \(d\).

In these cases the Hamiltonian is inhomogeneous in the NMR sense: it commutes with itself at different times. Otherwise it is homogeneous. Different tensor orientations alone are not enough, since uncoupled spins remain sharp. Conversely, tensors with parallel axes but different principal values also give \(\delta\ne0\).

Crystal symmetry decides many cases. Inversion leaves a second-rank tensor unchanged, so inversion-related sites have \(\delta=0\). A twofold rotation preserves the isotropic shift but changes the tensor unless the rotation axis is one of its principal axes.

**Why equal tensors hide J**

For \(\delta=0\), use \(2I_{1z}I_{2z}=F_z^2-1/2\) and \(2\mathbf I_1\cdot\mathbf I_2=F^2-3/2\). These show that \(J\mathbf I_1\cdot\mathbf I_2\) commutes with the rest of \(H\) and with the transverse total spin. It cancels from the signal. Everything else integrates to zero over a period \(T\), so the signal repeats after \(T\) and every sideband is sharp.

In the two commuting cases with \(J=0\) and \(\delta\neq0\), the block Hamiltonian also integrates to zero over a period, and the signal again repeats.

**The lines when the tensors differ**

The scalar part of \(H_0\) contributes a phase \(e^{iJT/4}\) over one period. The traceless part contributes a rotation, so

\[
U_0(T)=e^{iJT/4}\exp\left(-\tfrac i2\Omega T\,\mathbf n_e\cdot\boldsymbol\sigma\right),
\qquad 0\le\Omega\le\omega_r .
\]

Here \(\mathbf n_e\) is a unit vector with \(x\) component \(n_x\). The block eigenstates have effective energies \(-J/4\pm\Omega/2\), while both outer states have \(J/4\). Their differences, together with the periodic motion within each rotor cycle, give lines at

\[
k\omega_r\pm\frac{J\pm\Omega}{2},\qquad k\ \text{integer},
\]

with independent signs. A single crystallite therefore still has discrete lines. Since \(\Omega\) depends on orientation, a powder generally spreads them into a lineshape. This is rotational resonance of order zero: the isotropic shift difference equals \(n\omega_r\) with \(n=0\).

For the intensities, let \(|T_0\rangle=(|\alpha\beta\rangle+|\beta\alpha\rangle)/\sqrt2\), for which \(\sigma_x=+1\). Then

\[
F_-=\sqrt2\left(|T_0\rangle\langle\alpha\alpha|+|\beta\beta\rangle\langle T_0|\right).
\]

At whole periods \(t=mT\), the first term of \(F_-\) contributes to the normalized signal \(s=\mathrm{Tr}(F_+UF_-U^\dagger)/4\) the amount

\[
\tfrac12e^{iJt/2}\left[\cos\frac{\Omega t}{2}-in_x\sin\frac{\Omega t}{2}\right].
\]

The second term contributes the complex conjugate. Adding them,

\[
\begin{aligned}
s&=\cos\frac{Jt}{2}\cos\frac{\Omega t}{2}+n_x\sin\frac{Jt}{2}\sin\frac{\Omega t}{2}\\
&=\frac{1+n_x}{2}\cos\frac{(J-\Omega)t}{2}+\frac{1-n_x}{2}\cos\frac{(J+\Omega)t}{2}.
\end{aligned}
\]

Sampling once per period folds all sidebands onto the centreband. The folded second moment of one crystallite is the weighted sum of squared offsets:

\[
M_2=\frac{1+n_x}{2}\frac{(J-\Omega)^2}{4}+\frac{1-n_x}{2}\frac{(J+\Omega)^2}{4}
=\frac{J^2+\Omega^2-2n_xJ\Omega}{4}.
\]

For \(\delta=0\) and \(0<J<\omega_r\), \(\Omega=J\) and \(n_x=1\): the inner lines merge at zero and the outer lines have no weight.

**Weak coupling and fast spinning**

Let \(\varphi(t)=\int_0^t\delta\,dt'\), which returns to zero after a period. Removing the rotation \(e^{-i\varphi\sigma_z/2}\) leaves the coupling

\[
\frac{J-d}{2}(\sigma_x\cos\varphi-\sigma_y\sin\varphi).
\]

If \(|J-d|\ll\omega_r\), its rotor average gives

\[
\Omega\simeq|g|,\qquad g=\langle(J-d)e^{i\varphi}\rangle .
\]

The average of \(d\) alone vanishes, but that of \(d\,e^{i\varphi}\) need not. The next correction is a commutator of \(\sigma_x\) and \(\sigma_y\) terms, hence along \(\sigma_z\), perpendicular to the leading term. It enters \(\Omega^2\) at fourth order in the couplings, as does the product of the first- and third-order terms. The relative error of \(\Omega^2\) is therefore quadratic. In a test, the rms error of \(\Omega^2\) over orientations, divided by the mean of \(|g|^2\), fell by a factor of 4.00 when both couplings were reduced from a half to a quarter of the values used below.

At fast spinning, \(\varphi\) is proportional to \(1/\omega_r\). A constant added to \(\varphi\) does not change \(|g|\), so choose \(\langle\varphi\rangle=0\) here. Expanding to second order in \(\varphi\),

\[
|g|^2\simeq J^2-J^2\langle\varphi^2\rangle+J\langle d\varphi^2\rangle+\langle d\varphi\rangle^2 .
\]

For \(J>0\), taking the square root gives the inner-line displacement

\[
\frac{\Omega-J}{2}\simeq\frac14\left[-J\langle\varphi^2\rangle+\langle d\varphi^2\rangle+\frac{\langle d\varphi\rangle^2}{J}\right].
\]

It falls as \(1/\omega_r^2\). For \(J=0\), \(\Omega\simeq|\langle d\varphi\rangle|\) falls only as \(1/\omega_r\). For \(J\ne0\) the folded rms width also falls as \(1/\omega_r\), because the rotation axis tilts from \(x\) by an angle of that order and gives weight to the outer lines. Part of that outer weight lies on the sidebands: without dipolar coupling, the width of the centreband alone falls as \(1/\omega_r^2\). Doubling a fast rate reduced the powder rms inner displacement by a factor of 3.996 with J and 1.999 without it, and the total width with J by a factor of 1.999.

**A worked pair**

Take a model nucleus with 0.4 times the proton gyromagnetic ratio and a pair distance of 4.0 angstrom, giving \(b=1.242\times10^{-12}\) eV. The shift-anisotropy parameter and \(\hbar\omega_r\) are both \(2.0\times10^{-11}\) eV, the asymmetry is 0.3, and \(J=4.0\times10^{-13}\) eV (96.7 Hz). A twofold axis perpendicular to the pair vector relates the tensors.

One crystallite has \(\Omega=4.394\times10^{-13}\) eV and \(n_x=0.191\). Its inner and outer offsets are

\[
\frac{4.394-4.000}{2}=0.197,\qquad \frac{4.394+4.000}{2}=4.197,
\]

in units of \(10^{-13}\) eV. Their total weights are \((1+0.191)/2=0.596\) and \((1-0.191)/2=0.404\). Direct integration of the four-state problem agrees with the signal formula to \(2.3\times10^{-7}\) of the initial signal.

The folded powder lineshape has an rms width of \(1.70\times10^{-13}\) eV (41.1 Hz). This width does not describe the central peak alone: 75% of the folded weight lies within \(0.5\times10^{-13}\) eV of the centre, while 18.5% lies between 3 and \(6\times10^{-13}\) eV. With \(J=0\), only 23.6% lies in that central range. J thus concentrates the centre here and creates outer features. These are folded weights. The centreband alone (\(k=0\)) carries 86% of the intensity. It has 84% of its weight in the central range, about 9% in the outer lines, and an rms width of \(1.22\times10^{-13}\) eV; more than half of the outer weight sits on the sidebands.

The concentration is not monotonic. Doubling J leaves about 30% in the central range (29.4% with the 3000 orientations of the output, 30.1% on a finer grid). At this spinning rate, the strong central peak therefore depends on the size of J. At sufficiently fast spinning, any fixed \(J>0\) does narrow the centre of this pair's lineshape, because the inner displacement then falls as \(1/\omega_r^2\) instead of \(1/\omega_r\).

**Can J be read from the lineshape?**

For this noise-free example, yes, with all other parameters known. A scan in steps of \(1.0\times10^{-13}\) eV, using a different set of orientations, recovers the correct J. The rms signal misfit over the first 100 rotor periods (about 21 ms), relative to an initial signal of 1, is 0.0009 there and at least 0.13 at the other scanned values. Reversing the sign of J gives 0.25, so the sign also matters in this case. These values depend on the time window: over the first 20 periods the neighbouring values of J give about 0.03 and the reversed sign only 0.002. The term \(J\langle d\varphi^2\rangle\) shows how \(\Omega\) can depend on it.

An experiment must also contend with noise, relaxation, uncertain tensors and couplings to other spins. An error in the magic angle leaves nonzero averages of \(\delta\) and \(d\), and an isotropic shift difference takes the pair away from \(n=0\); either changes the analysis above. Further values are in the numerical output below.

## Table of computed values

```
gamma / proton gamma: 0.4
pair distance: 4.0 angstrom
dipolar constant b: 1.2419e-12 eV
rotor quantum: 2.00e-11 eV
shift anisotropy parameter: 2.00e-11 eV; eta 0.3
tensor Euler angles Z, Y: 30, 50 deg
J: 4.00e-13 eV = 96.7 Hz
one crystallite Omega: 4.3938e-13 eV
one crystallite n_x: 0.1913
inner lines: +-1.969e-14 eV, total weight 0.5956
outer lines: +-4.197e-13 eV, total weight 0.4044
largest signal error, formula vs direct: 2.3e-07
line-fit residual, right / wrong Omega: 4.6e-08 / 1.9e-01
powder rms width, J=0.0e+00 eV: 1.123e-13 eV
powder rms width, J=4.0e-13 eV: 1.702e-13 eV
powder rms width, J=8.0e-13 eV: 2.795e-13 eV
main powder rms width: 41.1 Hz
equal tensors, rms width: 1.9e-28 eV (rounding)
b=0, J kept, rms width: 1.278e-13 eV
same axes, S2=S1/2, rms width: 5.242e-14 eV
delta prop. to d, J=0, rms width: 1.0e-27 eV (rounding)
delta prop. to d, J kept, rms width: 7.468e-14 eV
folded weight by |offset| (1e-12 eV), for J=0, J, 2J:
  0.00-0.05: 0.236  0.750  0.294
  0.05-0.10: 0.338  0.065  0.339
  0.10-0.15: 0.281  0.000  0.195
  0.15-0.20: 0.074  0.000  0.027
  0.20-0.30: 0.071  0.000  0.000
  0.30-0.40: 0.000  0.116  0.000
  0.40-0.60: 0.000  0.069  0.000
  0.60-0.80: 0.000  0.000  0.144
  0.80-10.00: 0.000  0.000  0.000
rotor quantum 2.0e-11 eV: rms width 1.702e-13 eV
rotor quantum 4.0e-11 eV: rms width 9.479e-14 eV
rotor quantum 8.0e-11 eV: rms width 4.870e-14 eV
rotor quantum 1.6e-10 eV: rms width 2.452e-14 eV
width ratio on doubling fast rate: 1.999
inner-shift ratio, J kept / J=0: 3.996 / 1.999
relative error of averaged Omega^2, coupling x1, x1/2, x1/4:
  within-step phase: 5.22e-05  1.30e-05  3.26e-06
  midpoint phase: 5.42e-05  1.51e-05  5.44e-06
within-step error ratio on last halving: 4.000
scan J=0.0e+00 eV: rms signal misfit 0.6022
scan J=1.0e-13 eV: rms signal misfit 0.4467
scan J=2.0e-13 eV: rms signal misfit 0.2188
scan J=3.0e-13 eV: rms signal misfit 0.1313
scan J=4.0e-13 eV: rms signal misfit 0.0009
scan J=5.0e-13 eV: rms signal misfit 0.1367
scan J=6.0e-13 eV: rms signal misfit 0.2828
scan J=7.0e-13 eV: rms signal misfit 0.3935
scan J=8.0e-13 eV: rms signal misfit 0.5166
opposite sign of J: rms signal misfit 0.2497
```
